# GaAs electron density at which plasmon and optical phonon energies match

## The question

A crystal of n-type GaAs contains conduction electrons of uniform density $n$, neutralized by a fixed positive background. The electrons occupy one isotropic parabolic band. Take these rough, rounded inputs:

- band mass $m=0.067$ electron masses;
- dielectric constant of the bound electrons $\epsilon_\infty=11$;
- static dielectric constant, with the ions included, $\epsilon_s=13$;
- longitudinal optical phonon energy without carriers $\omega_L=36$ meV.

Use Hartree atomic units, in which $\hbar$, the electron mass, the elementary charge and $4\pi\epsilon_0$ all equal one. An angular frequency and the energy of its quantum are then the same number. Energies may be quoted in meV. Neglect damping throughout, and take the long-wavelength limit except in part (f).

**(a)** With the ions held still, find the frequency $\omega_p$ at which the electrons oscillate as a body.

**(b)** Find the density at which $\omega_p=\omega_L$, and say how far the rounding of the inputs affects it.

**(c)** Now let the ions move. Derive the equation for the frequencies of the coupled longitudinal modes.

**(d)** Find the coupled-mode energies at the density of part (b), and the division of kinetic energy between electrons and lattice.

**(e)** Examine the limits of low and high density. Use them to explain which dielectric constant belongs in part (b).

**(f)** Return to fixed ions. Find the leading change of the plasmon frequency at a small wave vector $q$, and decide whether temperature alters the answer to part (b).

## Model answer to (a)

Consider a wide slab of the crystal and shift all its conduction electrons by a small distance $x$ along the normal, which is the positive direction. At the front face a layer of electrons of thickness $x$ protrudes beyond the background, with charge $-nx$ per unit area. At the back face an equal layer of background is uncovered, with charge $+nx$ per unit area.

The field of a wide sheet of surface charge $\sigma$ follows from Coulomb's law. At height $d$, a ring of radius $s$ and width $ds$ carries charge $2\pi\sigma s\,ds$. Only the field component along the normal survives the sum around the ring, so

$$
E_{\rm sheet}=\int_0^\infty \frac{2\pi\sigma s\,d}{(s^2+d^2)^{3/2}}\,ds
=2\pi\sigma d\left[-\frac{1}{\sqrt{s^2+d^2}}\right]_0^\infty=2\pi\sigma .
$$

Between the faces the fields of the two sheets both point forward, away from the positive sheet and towards the negative one. Together they give $4\pi nx$.

The bound electrons also respond. Their polarization is $P_b=(\epsilon_\infty-1)E/4\pi$, where $E$ is the total field, and it produces surface charges whose field is $-4\pi P_b$. Hence

$$
E=4\pi nx-(\epsilon_\infty-1)E
\quad\Longrightarrow\quad
E=\frac{4\pi nx}{\epsilon_\infty}.
$$

A constant $\epsilon_\infty$ is justified because the oscillation energy, some tens of meV, is far below the band gap of roughly 1.4 eV. The bound electrons therefore follow the field almost without delay.

The force on an electron of charge $-1$ is $-E$, so

$$
m\ddot x=-\frac{4\pi n}{\epsilon_\infty}x,
\qquad
\boxed{\omega_p^2=\frac{4\pi n}{\epsilon_\infty m}} .
$$

The minus sign makes the force restoring. A larger density strengthens the field, while a larger mass or stronger screening slows the motion.

## Model answer to (b)

Setting $\omega_p=\omega_L$ and solving for the density gives

$$
n=\frac{\epsilon_\infty m\,\omega_L^2}{4\pi}.
$$

The phonon energy is $1.32298\times10^{-3}$ hartree, and its square is $1.75026\times10^{-6}$ hartree$^2$. The product $\epsilon_\infty m$ is $11\times0.067=0.737$. Therefore

$$
n=\frac{0.737\times1.75026\times10^{-6}}{4\pi}
=1.0265\times10^{-7}\ \text{bohr}^{-3}.
$$

One bohr$^{-3}$ is $6.74833\times10^{24}$ cm$^{-3}$, so

$$
\boxed{n\simeq6.9\times10^{17}\ \text{cm}^{-3}} .
$$

The unrounded arithmetic gives $6.927\times10^{17}$ cm$^{-3}$, but the inputs do not support four figures. Since $n\propto\omega_L^2$, a small relative change of the phonon energy is doubled in the density. Phonon energies of 35.5 and 36.5 meV give $6.74\times10^{17}$ and $7.12\times10^{17}$ cm$^{-3}$, a change of just under 3% either way.

The density is also proportional to $\epsilon_\infty$ and to $m$. A change of 0.5 in $\epsilon_\infty$ alters it by $0.5/11$, or about 5%, and a change of 0.0005 in $m$ by less than 1%. A density of $7\times10^{17}$ cm$^{-3}$ is thus compatible with the rounded inputs. At that density the unrounded formula gives a plasmon energy of 36.19 meV.

## Model answer to (c)

Let $u$ be the relative displacement of the two ionic sublattices, scaled so that the lattice kinetic energy per unit volume is $\dot u^2/2$. Let the ionic polarization be $gu$, with $g>0$. The energy of this polarization in a field is $-guE$ per unit volume, so the field exerts a force $gE$ on $u$. With $\omega_T$ the lattice frequency in the absence of a macroscopic field,

$$
\ddot u=-\omega_T^2u+gE,
\qquad
m\ddot x=-E .
$$

The conduction electrons contribute a polarization $-nx$. For a longitudinal oscillation without external charge, $E+4\pi P=0$, where $P$ is the total polarization. Inserting the bound-electron part $(\epsilon_\infty-1)E/4\pi$ gives

$$
\epsilon_\infty E+4\pi(gu-nx)=0,
\qquad
E=\frac{4\pi}{\epsilon_\infty}(nx-gu).
$$

With $u=0$ this is the field of part (a).

**The constant $g$.** In a static field the lattice equation gives $u=gE/\omega_T^2$. The ionic polarization is then $g^2E/\omega_T^2$, and it accounts for the difference between the two dielectric constants:

$$
\epsilon_s-\epsilon_\infty=\frac{4\pi g^2}{\omega_T^2}.
$$

**The phonon without carriers.** For $n=0$ the field is $E=-4\pi gu/\epsilon_\infty$. It opposes the ionic displacement and stiffens the lattice:

$$
\omega_L^2=\omega_T^2+\frac{4\pi g^2}{\epsilon_\infty}
=\omega_T^2\left(1+\frac{\epsilon_s-\epsilon_\infty}{\epsilon_\infty}\right)
=\omega_T^2\,\frac{\epsilon_s}{\epsilon_\infty}.
$$

This is the Lyddane–Sachs–Teller relation. Here it gives $\omega_T=36\sqrt{11/13}=33.1$ meV.

**Both motions together.** Substituting the full field into the equations of motion gives

$$
\ddot u=-\omega_L^2u+\frac{4\pi gn}{\epsilon_\infty}x,
\qquad
\ddot x=-\omega_p^2x+\frac{4\pi g}{\epsilon_\infty m}u .
$$

The two coupling coefficients differ because $u$ and $x$ are scaled differently. Define $y=\sqrt{nm}\,x$, so that the electron kinetic energy per unit volume, $nm\dot x^2/2$, becomes $\dot y^2/2$. Then

$$
\ddot u=-\omega_L^2u+cy,\qquad
\ddot y=-\omega_p^2y+cu,\qquad
c=\frac{4\pi g}{\epsilon_\infty}\sqrt{\frac nm}.
$$

The square of the coupling can be written in terms of known frequencies:

$$
c^2=\frac{4\pi g^2}{\epsilon_\infty}\,\frac{4\pi n}{\epsilon_\infty m}
=(\omega_L^2-\omega_T^2)\,\omega_p^2 .
$$

For a mode of frequency $\Omega$, each second derivative becomes multiplication by $-\Omega^2$:

$$
(\omega_L^2-\Omega^2)u=cy,\qquad(\omega_p^2-\Omega^2)y=cu .
$$

Eliminating $y$ gives, for a nonzero motion,

$$
(\omega_L^2-\Omega^2)(\omega_p^2-\Omega^2)=c^2 .
$$

On expansion, the terms without $\Omega$ are $\omega_L^2\omega_p^2-(\omega_L^2-\omega_T^2)\omega_p^2=\omega_T^2\omega_p^2$. The result is

$$
\boxed{\Omega^4-(\omega_L^2+\omega_p^2)\Omega^2+\omega_p^2\omega_T^2=0}.
$$

The factored form shows how the modes are placed. Its right side is positive, so both brackets have the same sign. One mode lies below both uncoupled frequencies and the other lies above both. In this undamped model no coupled mode has the energy $\omega_L$ at any nonzero density.

## Model answer to (d)

At $\omega_p=\omega_L$ the factored equation becomes $(\omega_L^2-\Omega^2)^2=c^2$, with

$$
c=\omega_L\sqrt{\omega_L^2-\omega_T^2}
=\omega_L^2\sqrt{1-\frac{\epsilon_\infty}{\epsilon_s}} .
$$

Taking both signs of the square root,

$$
\Omega_\pm^2=\omega_L^2\left(1\pm\sqrt{1-\frac{\epsilon_\infty}{\epsilon_s}}\right).
$$

The inner root is $\sqrt{1-11/13}=0.3922$. Hence

$$
\Omega_-=36\sqrt{0.6078}=28.1\ \text{meV},
\qquad
\Omega_+=36\sqrt{1.3922}=42.5\ \text{meV}.
$$

These energies depend on the difference $\epsilon_s-\epsilon_\infty$, which the rounded inputs fix only loosely. With $\omega_p=\omega_L$ maintained, a change of $\pm0.5$ in $\epsilon_s$ moves the separation of the modes between 12.7 and 15.9 meV, and opposite changes of 0.5 in both constants move it between about 10 and 17 meV. The density in part (b) marks the crossing of two uncoupled energies. A probe of the long-wavelength longitudinal modes would find, within this model, two energies about 14 meV apart and none at 36 meV. Damping broadens and shifts the two peaks, and whether they merge depends on what is damped and what is observed. With the electrons alone damped, the response of the lattice coordinate still shows two peaks at a damping of 14 meV and a single one at 20 meV. The loss function, the imaginary part of minus the inverse total dielectric function, keeps two maxima because it nearly vanishes at $\omega_T$.

For the kinetic energy, use $(\omega_L^2-\Omega^2)u=cy$. In the lower mode $\omega_L^2-\Omega_-^2=c$, so $y=u$. In the upper mode $\omega_L^2-\Omega_+^2=-c$, so $y=-u$. In both cases $\dot y^2=\dot u^2$, and electrons and lattice each carry half the kinetic energy. At this density neither mode can be called the plasmon or the phonon.

The signs explain the order of the energies. The electronic and ionic polarizations are $-nx$ and $gu$. In the lower mode $x$ and $u$ have the same sign, so the polarizations oppose each other and the restoring field is reduced. In the upper mode they add, and the field is enhanced.

The sizes can be checked too. From the expression for $E$, the ratio of the ionic to the electronic part of the field has magnitude

$$
\frac{g|u|}{n|x|}=g\sqrt{\frac mn}
=\frac{\sqrt{\omega_L^2-\omega_T^2}}{\omega_p}=0.3922 ,
$$

where $|u|=|y|=\sqrt{nm}\,|x|$ was used first, and then $4\pi g^2=\epsilon_\infty(\omega_L^2-\omega_T^2)$ and $4\pi n/m=\epsilon_\infty\omega_p^2$. The force on the electrons is changed by the factors $1\mp0.3922$, which are the factors in $\Omega_\mp^2/\omega_L^2$.

## Model answer to (e)

The sum and product of the two roots of the mode equation are

$$
\Omega_+^2+\Omega_-^2=\omega_L^2+\omega_p^2,
\qquad
\Omega_+^2\,\Omega_-^2=\omega_p^2\omega_T^2 .
$$

**Low density, $\omega_p\ll\omega_L$.** The upper mode tends to the phonon, $\Omega_+^2\simeq\omega_L^2$. The product then gives

$$
\Omega_-^2\simeq\omega_p^2\frac{\omega_T^2}{\omega_L^2}
=\frac{4\pi n}{\epsilon_\infty m}\,\frac{\epsilon_\infty}{\epsilon_s}
=\frac{4\pi n}{\epsilon_s m}.
$$

The electrons move so slowly that the ions follow the field as they would a static one. The static constant screens this plasmon.

**High density, $\omega_p\gg\omega_L$.** Now $\Omega_+^2\simeq\omega_p^2$ to leading order, and the product gives $\Omega_-^2\simeq\omega_T^2$. The upper mode is too fast for the ions, so the bound electrons alone screen it. In the lower mode the fast-responding electrons cancel most of the field of the ions, and the lattice returns to its frequency without a field.

**The matching density** belongs to neither limit. Without conduction electrons, only the ions and the bound electrons respond. The lattice equation at frequency $\Omega$ gives $u=gE/(\omega_T^2-\Omega^2)$, and hence the dielectric function

$$
\epsilon(\Omega)=\epsilon_\infty+\frac{(\epsilon_s-\epsilon_\infty)\,\omega_T^2}{\omega_T^2-\Omega^2}.
$$

At $\Omega=\omega_L$ the denominator is $-\omega_T^2(\epsilon_s-\epsilon_\infty)/\epsilon_\infty$, so the second term is $-\epsilon_\infty$ and the sum vanishes. At 36 meV the true response of the crystal without carriers is therefore neither 11 nor 13.

The reason for using $\epsilon_\infty$ in part (b) is one of counting. The question compares a plasmon with a phonon as two separate oscillators. The ionic motion is the second oscillator, and its effect on the electrons is the coupling $c$. Screening the plasmon with $\epsilon_s$ would include the ions in the first oscillator as well. The equations of part (c) make this division themselves, since the frequency standing beside $y$ is $\omega_p$ with $\epsilon_\infty$.

The choice matters numerically. Static screening would give $8.2\times10^{17}$ cm$^{-3}$, larger by the factor $13/11$. No screening at all would give $6.3\times10^{16}$ cm$^{-3}$, smaller by the factor $11$.

## Model answer to (f)

Let the electrons feel a weak potential energy $\phi\,e^{i(\mathbf q\cdot\mathbf r-\Omega t)}$ plus its complex conjugate. An electron of wave vector $\mathbf k$ acquires small amplitudes at $\mathbf k\pm\mathbf q$. The energy changes are

$$
\Delta_\pm=\frac{1}{m}\left(\pm\mathbf k\cdot\mathbf q+\frac{q^2}{2}\right).
$$

First-order time-dependent perturbation theory gives amplitudes of size $\phi/(\Omega-\Delta_+)$ and $-\phi^*/(\Omega+\Delta_-)$. Their interference with the original wave produces a density wave. Its coefficient, summed over the occupied states, is

$$
\delta n=\phi\sum_{\mathbf k}\left[\frac{1}{\Omega-\Delta_+}-\frac{1}{\Omega+\Delta_-}\right]
=\phi\,n\left\langle\frac{2\Delta}{\Omega^2-\Delta^2}\right\rangle .
$$

Here the sum is per unit volume and includes spin, and the brackets denote an average over the electrons. The last step replaces $\mathbf k$ by $-\mathbf k$ in the second term, which turns $\Delta_-$ into $\Delta_+\equiv\Delta$ and is allowed for an isotropic distribution. Transitions between two occupied states cancel in pairs, so the exclusion principle needs no separate correction.

In a free oscillation the density wave itself creates the potential. Poisson's equation gives $\epsilon_\infty q^2\phi=4\pi\,\delta n$, with a positive sign because electrons repel one another. This mean-field treatment is the random phase approximation. The condition for a plasmon is

$$
\epsilon_\infty q^2=4\pi n\left\langle\frac{2\Delta}{\Omega^2-\Delta^2}\right\rangle
\simeq4\pi n\left[\frac{2\langle\Delta\rangle}{\Omega^2}+\frac{2\langle\Delta^3\rangle}{\Omega^4}\right],
$$

where $|\Delta|\ll\Omega$ was used. Averages of odd powers of $\mathbf k\cdot\mathbf q$ vanish, and $\langle(\mathbf k\cdot\mathbf q)^2\rangle=q^2\langle k^2\rangle/3$. Therefore

$$
\langle\Delta\rangle=\frac{q^2}{2m},
\qquad
\langle\Delta^3\rangle\simeq3\cdot\frac{q^2\langle k^2\rangle}{3m^2}\cdot\frac{q^2}{2m}
=\frac{q^4\langle k^2\rangle}{2m^3}.
$$

Substitution, division by $\epsilon_\infty q^2$ and multiplication by $\Omega^2$ give

$$
\Omega^2\simeq\omega_p^2\left[1+\frac{q^2\langle k^2\rangle}{m^2\Omega^2}\right]
\simeq\omega_p^2+\frac{\langle k^2\rangle}{m^2}q^2 .
$$

In the correction term $\Omega^2$ was replaced by $\omega_p^2$, which is consistent at this order.

At zero temperature the states are filled up to $k_F=(3\pi^2n)^{1/3}$. The average of $k^2$ over the filled sphere is $\int_0^{k_F}k^4dk\big/\int_0^{k_F}k^2dk=3k_F^2/5$. With $v_F=k_F/m$,

$$
\boxed{\Omega^2\simeq\omega_p^2+\tfrac35v_F^2q^2}.
$$

The coefficient $3/5$ is that of the random phase approximation. Exchange and correlation between the electrons, which it leaves out, also contribute at order $q^2$. At the matching density a local-exchange estimate lowers the coefficient to about 0.55, which shifts the plasmon energy at $q=0.1\,k_F$ down by about 0.05 meV. For a parabolic band they do not change the value at $q=0$.

At the matching density the Fermi energy $k_F^2/2m$ is 42.6 meV. For $q=0.1\,k_F$, $v_Fq$ is $0.2$ times the Fermi energy, or 8.5 meV. The formula gives $\sqrt{36^2+0.6\times8.5^2}\simeq36.6$ meV, and the numerical sum over occupied states gives 36.61 meV.

Temperature enters through $\langle k^2\rangle$, which is multiplied by $q^2$. At 300 K the thermal energy, 26 meV, is not small beside the Fermi energy: $\langle k^2\rangle$ is about 1.9 times its zero-temperature value, so the coefficient $3/5$ no longer applies and the plasmon at $q=0.1\,k_F$ lies near 37.2 meV. As $q\to0$ its effect disappears, and the answer to part (b) stands for a parabolic band, provided the mass, phonon energy and dielectric constant are held fixed. In a real crystal these inputs also vary somewhat with temperature, and the matching density varies with them. The numerical sums at $q=0.001\,k_F$ agree: both at zero temperature and at 300 K the plasmon energy is 36.000 meV.

The parabolic band is itself an approximation. If the real band rises less steeply than the parabola at energies near 43 meV, the effective mass in $\omega_p$ is larger than 0.067. The matching density then rises in proportion: a mass larger by 5% requires a density larger by 5%. In that case temperature can also matter at $q=0$, because it changes which parts of the band are occupied and hence the effective mass. For a band $E(1+\alpha E)=k^2/2m$ with $\alpha\approx0.6$ eV$^{-1}$, a rough value for GaAs, and the other inputs unchanged, the matching density is about $7.3\times10^{17}$ cm$^{-3}$ at zero temperature and $7.6\times10^{17}$ cm$^{-3}$ at 300 K. The value $6.9\times10^{17}$ cm$^{-3}$ belongs to the parabolic model.

The main computed values in these answers appear in the numerical output below. The figures quoted for damping, exchange, finite $q$ at 300 K and nonparabolicity are additional estimates not listed there; the others follow by short arithmetic.

## Numbers as computed

```
band mass (input): 0.067 electron masses
eps_inf (input): 11, dimensionless
eps_s (input): 13, dimensionless
phonon energy (input): 36.0 meV
phonon energy: 1.32298e-03 hartree
phonon energy squared: 1.75026e-06 hartree^2
eps_inf times mass: 0.737 electron masses
matching density: 1.0265e-07 bohr^-3
one bohr^-3: 6.74833e+24 cm^-3
matching density: 6.927e+17 cm^-3
plasmon energy at 7e17 cm^-3: 36.19 meV
density for a 35.5 meV phonon: 6.736e+17 cm^-3
density for a 36.5 meV phonon: 7.121e+17 cm^-3
density with no screening: 6.297e+16 cm^-3
density with static screening: 8.187e+17 cm^-3
transverse phonon energy: 33.12 meV
sqrt(1 - eps_inf/eps_s): 0.3922, dimensionless
lower coupled mode: 28.07 meV
upper coupled mode: 42.48 meV
electron share of kinetic energy, lower: 0.500
electron share of kinetic energy, upper: 0.500
Fermi energy at zero temperature: 42.6 meV
uncoupled plasmon at q = 0.1 kF: 36.61 meV
uncoupled plasmon, q = 0.001 kF, 0 K: 36.000 meV
uncoupled plasmon, q = 0.001 kF, 300 K: 36.000 meV
```
